# Gain and excess noise of a staircase avalanche photodiode: a numerical check

```python
"""Staircase avalanche photodiode: test of gain and excess noise.

Result under test, for one electron entering N identical steps:
  gain          M = <n> = (1+P)**N
  excess noise  F = <n^2>/<n>^2 = 1 + (1-P)*(1-(1+P)**(-N))/(1+P)
P: probability that an electron makes one pair at a step.
n: number of electrons collected per primary electron.
Holes do not ionize in this model. The distribution of n is built from the
definition, by decomposing on what happens at the first step.
The program also sizes effects that the model neglects.
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

q, hbar, h = const.e, const.hbar, const.h
m0, kB = const.m_e, const.k


def gain(P, N):
    return (1 + P)**N


def excess(P, N):
    return 1 + (1 - P) * (1 - (1 + P)**(-N)) / (1 + P)


def distribution(steps, size=None):
    """Distribution of n; each step lists probabilities of 0,1,2.. electrons."""
    dist = np.array([0.0, 1.0])
    for offspring in reversed(steps):
        power = np.array([1.0])
        terms = []
        for prob in offspring:
            terms.append(prob * power)
            power = np.convolve(power, dist)[:size]
        total = np.zeros(max(len(t) for t in terms))
        for t in terms:
            total[:len(t)] += t
        dist = total
    return dist


def moments(dist):
    n = np.arange(len(dist))
    mean = dist @ n
    return mean, (dist @ n**2) / mean**2


def single(P):
    return [0.0, 1 - P, P]


# --- gain and excess noise against the full distribution ---
worst = 0.0
for N in range(1, 9):
    for P in (0.0, 0.1, 0.37, 0.5, 0.8, 0.95, 1.0):
        mean, noise = moments(distribution([single(P)] * N))
        worst = max(worst, abs(mean / gain(P, N) - 1),
                    abs(noise - excess(P, N)))
assert worst < 1e-10

# --- the same, symbolically, from the generating function ---
p, s = sp.symbols("p s", positive=True)
G = s
for N in range(1, 5):
    G = sp.expand((1 - p) * G + p * G**2)
    first = sp.diff(G, s).subs(s, 1)
    second = sp.diff(G, s, 2).subs(s, 1) + first
    assert sp.simplify(first - gain(p, N)) == 0
    assert sp.simplify(second / first**2 - excess(p, N)) == 0


# --- unequal steps ---
def excess_unequal(probs):
    total, before = 1.0, 1.0
    for P in probs:
        total += P * (1 - P) / ((1 + P)**2 * before)
        before *= 1 + P
    return total


for probs in ([0.7, 0.9, 0.9], [0.9, 0.9, 0.7], [0.2, 0.6, 0.4, 0.95]):
    mean, noise = moments(distribution([single(P) for P in probs]))
    assert abs(mean - np.prod(1 + np.array(probs))) < 1e-10
    assert abs(noise - excess_unequal(probs)) < 1e-10
weak_first = moments(distribution([single(P) for P in (0.7, 0.9, 0.9)]))
weak_last = moments(distribution([single(P) for P in (0.9, 0.9, 0.7)]))
assert abs(weak_first[0] - weak_last[0]) < 1e-10
assert weak_first[1] > weak_last[1]

# --- worked example: rough values, AlInAsSb staircase regime ---
N, P, T = 3, 0.9, 300.0
gap_narrow, gap_wide, step_c = 0.3, 1.0, 0.6      # eV
length, field = 100e-9, 80e5                     # m, V/m
diameter, I_photo = 50e-6, 1e-6                  # m, A
mass_e, mass_h, lifetime = 0.025, 0.4, 10e-9     # m0, m0, s
area = np.pi * diameter**2 / 4
dist = distribution([single(P)] * N)
M, F = gain(P, N), excess(P, N)
density = np.sqrt(2 * q * I_photo * M**2 * F)

# --- many weak steps at the same gain: continuous multiplication ---
many = 400
P_small = M**(1 / many) - 1
M_cont, F_cont = moments(distribution([single(P_small)] * many, 300))
F_limit = 2 - 1 / M
assert abs(M_cont / M - 1) < 1e-6
# the difference from the limit is of order 2*P_small
assert abs(F_cont - F_limit) < 2.5 * P_small

# --- worst P for this number of steps, from distributions ---
P_grid = np.linspace(0, 1, 1001)
F_grid = np.array([moments(distribution([single(a)] * N))[1] for a in P_grid])
assert F_grid.max() < 2
P_worst, F_worst = P_grid[F_grid.argmax()], F_grid.max()

# --- Poisson number of primaries, from the characteristic function ---
primaries, size = 5.0, 1024
pad = np.zeros(size)
pad[:len(dist)] = dist
counts = np.fft.ifft(np.exp(primaries * (np.fft.fft(pad) - 1))).real
k = np.arange(size)
count_var = counts @ k**2 - (counts @ k)**2
assert abs(count_var / (primaries * M**2 * F) - 1) < 1e-8

# --- noise bandwidth of an average over unit time is one half ---
f = np.linspace(0, 400, 80001)
bandwidth = trapezoid(np.sinc(f)**2, f) + 1 / (2 * np.pi**2 * 400)
assert abs(bandwidth - 0.5) < 1e-5


# --- neglected effect: ionization by holes moving back ---
def with_holes(P, Q, N):
    """Gain and noise from coupled means and variances of electrons, holes."""
    me, ve = np.ones(N + 2), np.zeros(N + 2)
    mh, vh = np.zeros(N + 1), np.zeros(N + 1)
    for _ in range(400):
        for j in range(N, 0, -1):
            pair = me[j + 1] + mh[j - 1]
            pair_var = ve[j + 1] + vh[j - 1]
            me[j] = me[j + 1] + P * pair
            ve[j] = ve[j + 1] + P * pair_var + P * (1 - P) * pair**2
        for j in range(1, N + 1):
            pair = me[j + 1] + mh[j - 1]
            pair_var = ve[j + 1] + vh[j - 1]
            mh[j] = mh[j - 1] + Q * pair
            vh[j] = vh[j - 1] + Q * pair_var + Q * (1 - Q) * pair**2
    return me[1], 1 + ve[1] / me[1]**2


def simulate(P, Q, N, rng):
    """Follow every carrier of one avalanche; return collected electrons."""
    collected, stack = 0, [(True, 1)]
    while stack:
        electron, j = stack.pop()
        if electron and j > N:
            collected += 1
        elif electron or j >= 1:
            stack.append((electron, j + 1 if electron else j - 1))
            if rng.random() < (P if electron else Q):
                stack.append((True, j + 1))
                stack.append((False, j - 1))
    return collected


Q = 0.05
M_hole, F_hole = with_holes(P, Q, N)
assert np.allclose(with_holes(P, 0.0, N), (M, F), atol=1e-10)
rng = random.Random(7)
trials = 60000
sample = np.array([simulate(P, Q, N, rng) for _ in range(trials)], float)
err1 = sample.std() / np.sqrt(trials)
err2 = (sample**2).std() / np.sqrt(trials)
assert abs(sample.mean() - M_hole) < 5 * err1
assert abs((sample**2).mean() - F_hole * M_hole**2) < 5 * err2
F_sim = (sample**2).mean() / sample.mean()**2

# --- neglected effect: a second pair at the same step ---
R = 0.05
M_double, F_double = moments(
    distribution([[0.0, 1 - P, P * (1 - R), P * R]] * N))

# --- neglected effect: light absorbed inside the staircase ---
absorption, absorber = 1e6, 1000e-9              # 1/m, m
weights = [1 - np.exp(-absorption * absorber)]
for j in range(1, N + 1):
    reach = np.exp(-absorption * (absorber + (j - 1) * length))
    weights.append(reach * (1 - np.exp(-absorption * length)))
weights = np.array(weights) / sum(weights)
left = np.arange(N, -1, -1)
M_mix = weights @ gain(P, left.astype(float))
second = weights @ (gain(P, left.astype(float))**2
                    * excess(P, left.astype(float)))
F_mix = second / M_mix**2


# --- neglected effect: thermal generation in the graded layers ---
def intrinsic(gap, temp):
    """Intrinsic density in 1/m^3; electron mass proportional to gap."""
    me = mass_e * gap / gap_narrow
    states = 2 * (m0 * kB * temp / (2 * np.pi * hbar**2))**1.5
    return (states * (me * mass_h)**0.75
            * np.exp(-gap * q / (2 * kB * temp)))


def fermi_density(mass, eta):
    pref = (2 * mass * m0 * kB * T)**1.5 / (2 * np.pi**2 * hbar**3)
    # substitution energy = u**2 removes the square-root edge
    return pref * quad(lambda u: 2 * u**2 / (np.exp(u**2 - eta) + 1), 0, 8)[0]


reduced_gap = gap_narrow * q / (kB * T)
level = brentq(lambda e: np.log(fermi_density(mass_e, e)
               / fermi_density(mass_h, -reduced_gap - e)), -reduced_gap, 0)
n_fermi = fermi_density(mass_e, level)
n_narrow = intrinsic(gap_narrow, T)
assert abs(n_fermi / n_narrow - 1) < 0.03


def dark_stage(temp):
    x = np.linspace(0, length, 4001)
    gap = gap_narrow + (gap_wide - gap_narrow) * x / length
    return q * area * trapezoid(intrinsic(gap, temp), x) / (2 * lifetime)


ahead = np.arange(N - 1, -1, -1).astype(float)
dark_weight = np.sum(gain(P, ahead)**2 * excess(P, ahead))
dark300, dark240 = dark_stage(T), dark_stage(240.0)
ratio300 = dark300 * dark_weight / (I_photo * M**2 * F)
ratio240 = dark240 * dark_weight / (I_photo * M**2 * F)


# --- neglected effect: interband tunnelling through the band profile ---
def wkb(dx, ec, ev, energy):
    """Exponent 2*int(kappa) and transverse factor int(1/kappa)."""
    product = (ec - energy) * (energy - ev)
    scale = np.sqrt(2 * mass_e * m0 * q / gap_narrow) / hbar
    kappa = scale * np.sqrt(product[product > 0])
    # small transverse wave number regularizes the turning points
    kt = 0.01 * kappa.max()
    transverse = 2 * dx * np.sum(np.sqrt(kappa**2 + kt**2) - kappa) / kt**2
    return 2 * dx * kappa.sum(), transverse


# uniform gap and field: closed forms of both integrals
points = 20000
dx = 2 * length / points
x = (np.arange(points) + 0.5) * dx
action, transverse = wkb(dx, -field * x, -field * x - gap_narrow, -0.5)
mass, gapJ = mass_e * m0, gap_narrow * q
action_ref = np.pi * np.sqrt(2 * mass) * gapJ**1.5 / (4 * hbar * q * field)
trans_ref = np.pi * hbar * np.sqrt(gapJ / (2 * mass)) / (q * field)
assert abs(action / action_ref - 1) < 1e-3
# regularization and the finite grid together lower the transverse factor
# by less than one percent
assert abs(transverse / trans_ref - 1) < 0.03

# two periods of the staircase under bias
drop = field * length
period = np.floor(x / length)
local = x / length - period
gap_x = gap_narrow + (gap_wide - gap_narrow) * local
ec = step_c * local - field * x
ev = ec - gap_x
lowest = step_c - 2 * drop
energies = np.linspace(lowest + 1e-3, -gap_narrow - 1e-3, 351)
pairs = np.array([wkb(dx, ec, ev, e) for e in energies])
flux = np.exp(-pairs[:, 0]) / (4 * np.pi * pairs[:, 1])
tunnel = area * 2 * q / h * q * trapezoid(flux, energies)
assert tunnel < 1e-3 * dark300

# --- energy budget ---
left_energy = step_c - gap_narrow
hole_fall = (gap_wide - gap_narrow - step_c) + drop
assert hole_fall > gap_narrow

print(f"steps N = {N}, ionization probability P = {P}")
print(f"temperature = {T:.0f} K, kT = {1e3*kB*T/q:.2f} meV")
print(f"narrow gap = {gap_narrow} eV, wide gap = {gap_wide} eV")
print(f"conduction step = {step_c} eV")
print(f"graded length = {length*1e9:.0f} nm, field = {field/1e5:.0f} kV/cm")
print(f"field for flat conduction band = {step_c/length/1e5:.0f} kV/cm")
print(f"bias across staircase = {N*drop:.2f} V")
print(f"diameter = {diameter*1e6:.0f} um, area = {area*1e4:.3e} cm2")
print(f"primary photocurrent = {I_photo*1e6:.2f} uA")
for n in range(1, len(dist)):
    print(f"probability of n = {n}: {dist[n]:.6f}")
print(f"gain M = {M:.4f}")
print(f"excess noise factor F = {F:.5f}")
for j in range(1, N + 1):
    inc = (moments(distribution([single(P)] * j))[1]
           - moments(distribution([single(P)] * (j - 1)))[1])
    print(f"contribution of step {j} to F = {inc:.5f}")
print(f"standard deviation of n = {M*np.sqrt(F-1):.4f}")
print(f"output photocurrent = {M*I_photo*1e6:.3f} uA")
print(f"output noise density = {density*1e12:.3f} pA/sqrt(Hz)")
print(f"noise penalty 10 log10 F = {10*np.log10(F):.3f} dB")
print(f"continuous limit 2-1/M = {F_limit:.4f}")
print(f"F with {many} weak steps, same M = {F_cont:.4f}")
print(f"largest F for N = {N}: {F_worst:.4f} at P = {P_worst:.3f}")
print(f"one step at 0.7: M = {weak_first[0]:.4f}")
print(f"  F if first = {weak_first[1]:.5f}, if last = {weak_last[1]:.5f}")
print(f"energy left after one pair = {left_energy:.2f} eV")
print(f"hole energy fall per graded layer = {hole_fall:.2f} eV")
print(f"holes, Q = {Q}: M = {M_hole:.4f}, F = {F_hole:.5f}")
print(f"  simulation: M = {sample.mean():.3f}, F = {F_sim:.4f}")
print(f"second pair, R = {R}: M = {M_double:.4f}, F = {F_double:.5f}")
print(f"absorption = {absorption/100:.0f} /cm, "
      f"absorber = {absorber*1e9:.0f} nm")
print(f"primaries born inside staircase = {100*(1-weights[0]):.2f} %")
print(f"  with them: M = {M_mix:.4f}, F = {F_mix:.5f}")
print(f"masses: electron {mass_e} m0 (narrow gap), hole {mass_h} m0")
print(f"lifetime = {lifetime*1e9:.0f} ns")
print(f"intrinsic density, narrow gap = {n_narrow/1e6:.3e} /cm3")
print(f"  same from Fermi statistics = {n_fermi/1e6:.3e} /cm3")
print(f"dark current per stage, 300 K = {dark300*1e6:.4f} uA")
print(f"dark current per stage, 240 K = {dark240*1e6:.4f} uA")
print(f"dark/photo noise power, 300 K = {100*ratio300:.2f} %")
print(f"dark/photo noise power, 240 K = {100*ratio240:.2f} %")
print(f"smallest tunnelling exponent = {pairs[:, 0].min():.1f}")
print(f"tunnelling current per step = {tunnel:.1e} A")
print("done: every assertion held")
```

Running it gives:

```
steps N = 3, ionization probability P = 0.9
temperature = 300 K, kT = 25.85 meV
narrow gap = 0.3 eV, wide gap = 1.0 eV
conduction step = 0.6 eV
graded length = 100 nm, field = 80 kV/cm
field for flat conduction band = 60 kV/cm
bias across staircase = 2.40 V
diameter = 50 um, area = 1.963e-05 cm2
primary photocurrent = 1.00 uA
probability of n = 1: 0.001000
probability of n = 2: 0.009990
probability of n = 3: 0.017982
probability of n = 4: 0.084637
probability of n = 5: 0.041990
probability of n = 6: 0.153527
probability of n = 7: 0.212576
probability of n = 8: 0.478297
gain M = 6.8590
excess noise factor F = 1.04496
contribution of step 1 to F = 0.02493
contribution of step 2 to F = 0.01312
contribution of step 3 to F = 0.00691
standard deviation of n = 1.4543
output photocurrent = 6.859 uA
output noise density = 3.969 pA/sqrt(Hz)
noise penalty 10 log10 F = 0.191 dB
continuous limit 2-1/M = 1.8542
F with 400 weak steps, same M = 1.8460
largest F for N = 3: 1.2943 at P = 0.277
one step at 0.7: M = 6.1370
  F if first = 1.09505, if last = 1.05818
energy left after one pair = 0.30 eV
hole energy fall per graded layer = 0.90 eV
holes, Q = 0.05: M = 8.3417, F = 1.14854
  simulation: M = 8.319, F = 1.1477
second pair, R = 0.05: M = 7.3580, F = 1.06675
absorption = 10000 /cm, absorber = 1000 nm
primaries born inside staircase = 13.11 %
  with them: M = 6.2559, F = 1.11328
masses: electron 0.025 m0 (narrow gap), hole 0.4 m0
lifetime = 10 ns
intrinsic density, narrow gap = 2.397e+15 /cm3
  same from Fermi statistics = 2.387e+15 /cm3
dark current per stage, 300 K = 0.3132 uA
dark current per stage, 240 K = 0.0411 uA
dark/photo noise power, 300 K = 11.61 %
dark/photo noise power, 240 K = 1.52 %
smallest tunnelling exponent = 43.0
tunnelling current per step = 4.4e-19 A
done: every assertion held
```
